# Core-valence partition of the GW correction and what pseudopotentials replace

We treat a closed-shell, spin-unpolarized, nonrelativistic system with real Kohn-Sham (KS) orbitals $\psi_m$ and energies $\varepsilon_m$. Every frequency variable is an energy, $m_e$ is the electron mass, the Coulomb kernel is $v=\kappa/|\mathbf r-\mathbf r'|$ with $\kappa=e^2/4\pi\varepsilon_0$, and $(pq|rs)=\iint\psi_p\psi_q(\mathbf r)\,v\,\psi_r\psi_s(\mathbf r')$. The occupied orbitals are divided into core orbitals $c$ and valence orbitals, $n=n_c+n_v$, with the core frozen. The exchange-correlation (xc) potential $v_{xc}[n]$ is that of the local density approximation (LDA), with kernel $f[n]=dv_{xc}/dn$. The KS equation is $(T+v_{\rm nuc}+v_H[n]+v_{xc}[n])\psi=\varepsilon\psi$. In $G_0W_0$ with the quasiparticle wave function taken as the KS orbital $\psi\equiv\psi_n$, the level solves

$$E=\varepsilon+\langle\psi|\Sigma(E)-v_{xc}[n]|\psi\rangle,\qquad \Sigma(\omega)=\frac{i}{2\pi}\int d\omega'\,e^{i\omega'0^+}G(\omega+\omega')W(\omega').\tag{1}$$

Here $G(\omega)=\sum_m\psi_m\psi_m/(\omega-\varepsilon_m-is_m\eta)$, with $s_m=+1$ for occupied and $-1$ for empty states, and $W=v+vPW$ with $P$ in the random-phase approximation (RPA).

Both $G$ and $P$ are sums over states, so both split. We write $G=G_c+G_v$, where $G_v$ holds the valence occupied and all empty states. A transition $t=(i\to a)$ has pair density $\rho_t=\psi_i\psi_a$ and energy $\Delta_t=\varepsilon_a-\varepsilon_i>0$. Two spins and the two time orders give $2[1/(\omega-\Delta_t)-1/(\omega+\Delta_t)]=4\Delta_t/(\omega^2-\Delta_t^2)$, so on the imaginary axis

$$P(i\nu)=-\sum_t\rho_t\Lambda_t\rho_t,\qquad\Lambda_t=\frac{4\Delta_t}{\Delta_t^2+\nu^2}>0,$$

and $P=P_v+P_c$, where $P_c$ collects the transitions out of the core. Define $W_v$ by $W_v^{-1}=v^{-1}-P_v$. Then $W^{-1}=v^{-1}-P_v-P_c=W_v^{-1}-P_c$, and multiplying by $W_v$ on the left and $W$ on the right gives $W=W_v+W_vP_cW$. Inserting both splittings into $\Sigma=iGW$,

$$\Sigma=\underbrace{iG_vW_v}_{\Sigma_v}+iG_cW+\underbrace{iG_v(W-W_v)}_{\Sigma^{cP}}.\tag{2}$$

To evaluate the pieces we need the poles of $W^c=W-v$. For the pair density $\psi_n\psi_m$ let $b_t=(t|nm)$ and $K_{tt'}=(t|t')$. The series $vPv+vPvPv+\dots$ becomes $-b^T\Lambda b+b^T\Lambda K\Lambda b-\dots=-b^T(\Lambda^{-1}+K)^{-1}b$. With $\Delta$ the diagonal matrix of the $\Delta_t$, multiplying out confirms $\Lambda^{-1}+K=\tfrac14\Delta^{-1/2}(\nu^2+M)\Delta^{-1/2}$, where $M=\Delta^2+4\Delta^{1/2}K\Delta^{1/2}$. Let $Mz_s=\Omega_s^2z_s$ with orthonormal $z_s$. Inverting,

$$W^c_{nm}(i\nu)=-\sum_s w_{nm,s}^2\frac{2\Omega_s}{\nu^2+\Omega_s^2},\qquad w_{nm,s}^2=\frac{2\,(b^T\Delta^{1/2}z_s)^2}{\Omega_s}.\tag{3}$$

On the real axis the time-ordered form is $\sum_sw^2[1/(\omega'-\Omega_s+i\eta)-1/(\omega'+\Omega_s-i\eta)]$. For the bare part $v$, the factor $e^{i\omega'0^+}$ forces closure in the upper half plane, which contains the occupied poles of $G$; the prefactor is $(i/2\pi)(2\pi i)=-1$, so $\langle\Sigma_x\rangle=-\sum_{m\,\rm occ}(nm|mn)$, one spin only, since $G$ is spin diagonal. For $W^c$ the integrand falls as $\omega'^{-3}$ and either closure is allowed. For occupied $m$ we close below, avoiding the pole of $G$, and collect $\omega'=\Omega_s$ with residue $+1$ and prefactor $(i/2\pi)(-2\pi i)=+1$. For empty $m$ we close above and collect $\omega'=-\Omega_s$ with residue $-1$ and prefactor $-1$. Thus

$$\langle\Sigma_{\rm corr}(E)\rangle=\sum_{m,s}\frac{w_{nm,s}^2}{E-\varepsilon_m+s_m\Omega_s}.\tag{4}$$

At an energy $\mu$ in the gap, with $a_m=\mu-\varepsilon_m$, the integral $\int_0^\infty d\nu\,2\Omega a/[(\nu^2+\Omega^2)(\nu^2+a^2)]=\pi\,\mathrm{sgn}(a)/(\Omega+|a|)$ turns (4) into

$$\langle\Sigma_{\rm corr}(\mu)\rangle=-\frac1\pi\int_0^\infty d\nu\sum_mW^c_{nm}(i\nu)\frac{a_m}{a_m^2+\nu^2}.\tag{5}$$

Restricting $m$ to the core gives $iG_cW=\Sigma_x^c+\Sigma^{cG}$: Fock exchange with the core orbitals, and the core-pole correlation $\langle\Sigma^{cG}\rangle=\sum_{c,s}w_{nc,s}^2/(E-\varepsilon_c+\Omega_s)$. For $E>\varepsilon_c$ every term is positive. It is also bounded. Since $v$ is positive definite and $-P(0)$ is positive semidefinite, $W^{-1}(0)=v^{-1}-P(0)$ and hence $W(0)$ are positive definite; by (3) this reads $(nc|cn)-2\sum_sw_{nc,s}^2/\Omega_s>0$. Therefore, for each core orbital,

$$0<\sum_s\frac{w^2_{nc,s}}{\Omega_s}\,\frac{\Omega_s}{\Omega_s+E-\varepsilon_c}<\sum_s\frac{w^2_{nc,s}}{\Omega_s}<\tfrac12(nc|cn).\tag{6}$$

The core term of $G$ is thus bare exchange reduced by less than one half. The factor $\Omega_s/(\Omega_s+E-\varepsilon_c)$ suppresses the modes with $\Omega_s\ll E-\varepsilon_c$, but only halves the contribution of a core excitation whose energy equals $E-\varepsilon_c$, so depth alone does not fix the size of the reduction. The sign of the core-polarization term $\Sigma^{cP}$ is not fixed by such an argument. From $W^{-1}=W_v^{-1}-P_c\ge W_v^{-1}$ follows $W-W_v\le0$ on the imaginary axis, and at an energy in the KS gap (5) then gives a positive contribution from the occupied valence states ($a_m>0$) and a negative one from the empty states. At an energy outside the gap this argument does not fix the sign of the terms from the states that have been crossed.

For a spherical atom write $\psi=r^{-1}u_{nl}(r)Y_{lm}$ and expand $1/|\mathbf r-\mathbf r'|=\sum_k(r_<^k/r_>^{k+1})\frac{4\pi}{2k+1}\sum_qY_{kq}^*Y_{kq}$. Each angular integral is a Gaunt coefficient, whose square is $(2l+1)(2k+1)(2l_c+1)/4\pi$ times the squares of two $3j$ symbols, one with zero projections and one with $m,q,m_c$. Summed over $q$ and over $m_c$ of a closed shell, the second square gives $1/(2l+1)$ by orthogonality. What remains is

$$\langle\Sigma_x^c\rangle=-\sum_c(2l_c+1)\sum_k\begin{pmatrix}l&k&l_c\\0&0&0\end{pmatrix}^2R^k,\quad R^k=\kappa\iint u_nu_c(r)\frac{r_<^k}{r_>^{k+1}}u_nu_c(r')\,dr\,dr'.\tag{7}$$

The xc potential is not additive in the density, so its split is a definition: $v_{xc}[n]=v_{xc}[n_v]+\Delta v$ with $\Delta v=v_{xc}[n_c+n_v]-v_{xc}[n_v]$. Combining with (2),

$$\Sigma-v_{xc}[n]=(\Sigma_v-v_{xc}[n_v])+(\Sigma_x^c-\Delta v)+\Sigma^{cG}+\Sigma^{cP}.\tag{8}$$

This is an identity within $G_0W_0$. A valence-only calculation evaluates the first bracket and nothing else. What that omission means depends on what is contained in $\varepsilon$, which requires the construction of the pseudopotential.

In a reference atom (superscript 0) each valence function $u_l$ is replaced inside a radius $r_c$ by a nodeless $\tilde u_l=r^{l+1}e^{p(r)}$ and left unchanged outside. Differentiating twice, $\tilde u''/\tilde u=l(l+1)/r^2+2(l+1)p'/r+p''+p'^2$, while the radial equation demands $\tilde u''/\tilde u=l(l+1)/r^2+(2m_e/\hbar^2)(v^{\rm scr}_l-\varepsilon_l)$. Hence

$$v^{\rm scr}_l=\varepsilon_l+\frac{\hbar^2}{2m_e}\Big[\frac{2(l+1)p'}{r}+p''+p'^2\Big]\quad(r<r_c),$$

and $v_l^{\rm scr}$ equals the all-electron KS potential for $r>r_c$. A nodeless solution is the lowest one, so the pseudo-atom has $\varepsilon_l$ as its lowest level in channel $l$. The ionic potential is obtained by unscreening with the pseudo valence density, $v^{\rm ion}_l=v^{\rm scr}_l-v_H[\tilde n_v^0]-v_{xc}[\tilde n_v^0]$. For $r>r_c$ we have $\tilde n_v^0=n_v^0$, so the LDA potentials agree; norm conservation puts the same charge inside $r_c$, so by Gauss's law the Hartree potentials agree. Substituting $v^{\rm scr}=v_{\rm nuc}+v_H[n_c]+v_H[n_v^0]+v_{xc}[n_c+n_v^0]$,

$$v^{\rm ion}_l=v_{\rm nuc}+v_H[n_c]+\Delta v^0\qquad(r>r_c).\tag{9}$$

Outside $r_c$ the pseudopotential contains $\Delta v^0$ pointwise. Inside, $v_l^{\rm ion}$ depends on $l$, on $r_c$ and on the form of $p$; it is constrained to reproduce $\varepsilon_l$, and through $\varepsilon_l$ the all-electron matrix element of $\Delta v$ enters the level, up to the pseudization term $\Pi$ defined below.

The sense in which $\Delta v^0$ is linearized follows from the energy. Define $E_{cv}[n_v]=E_{xc}[n_c+n_v]-E_{xc}[n_v]-E_{xc}[n_c]$, whose derivative with respect to $n_v$ is $\Delta v$. For $n_v=n_v^0+\delta n$,

$$E_{cv}=E_{cv}^0+\int\Delta v^0\,\delta n+\tfrac12\int\big(f[n_c+n_v^0]-f[n_v^0]\big)\delta n^2+\dots\tag{10}$$

A fixed ionic potential enters the energy as $\int v^{\rm ion}n_v$, which is linear in $n_v$: it keeps the first-order term of (10) and drops the rest. The expansion variable is the change of the valence density. It is not the core density: with LDA exchange $v_x=-C n^{1/3}$, $C>0$, the first-order term $f[n_v]n_c=\tfrac13v_x[n_v]\,n_c/n_v$ grows linearly in $n_c/n_v$, whereas $\Delta v$ grows as its cube root, and $n_c\gg n_v$ inside the core. Nor is $\Delta v$ equal to $v_{xc}[n_c]$: cubing shows $(a+b)^{1/3}<a^{1/3}+b^{1/3}$ for positive $a,b$, so $|\Delta v_x|<|v_x[n_c]|$ pointwise. The series (10) needs $|\delta n|\ll n_v^0$ locally and fails at nodes of $n_v^0$ where $\delta n\neq0$, because $f\propto n^{-2/3}$ diverges there; such changes have to be evaluated as finite differences of $\Delta v$.

The replacement is now seen by eliminating $\varepsilon$. Leave pseudization aside for a moment and keep the all-electron orbitals. Inserting the KS equation into (1) cancels $v_{xc}[n]$,

$$E_{AE}=\langle T+v_{\rm nuc}+v_H[n]+\Sigma_v+\Sigma_x^c+\Sigma^{cG}+\Sigma^{cP}\rangle .$$

The valence-only scheme has the KS operator $T+v^{\rm ion}+v_H[n_v]+v_{xc}[n_v]$ with $v^{\rm ion}$ from (9) at all $r$, and adds $\Sigma_v-v_{xc}[n_v]$, which cancels $v_{xc}[n_v]$ and leaves

$$E_{\rm val}=\langle T+v_{\rm nuc}+v_H[n]+\Sigma_v+\Delta v^0\rangle .$$

The local potential $\Delta v^0$ of the reference atom stands where $\Sigma_x^c+\Sigma^{cG}+\Sigma^{cP}$ belongs. Away from the reference configuration this comparison assumes that the two schemes have the same orbitals and the same $\Sigma_v$; the differences of the KS starting points come on top.

With a real pseudopotential, pseudo-orbital $\phi$ and self-energy $\tilde\Sigma_v$ built from pseudo-orbitals, $E_{PP}=\varepsilon+\langle\phi|\tilde\Sigma_v(E_{PP})-v_{xc}[\tilde n_v]|\phi\rangle$. In the reference configuration $\varepsilon$ is the same as in (1). Let $F(E)=E-\varepsilon-\langle\psi|\Sigma(E)-v_{xc}[n]|\psi\rangle$, so $F(E_{AE})=0$. Evaluating $F$ at $E_{PP}$, replacing $E_{PP}-\varepsilon$ by the pseudo matrix element and using (8), $F(E_{PP})=-\delta$ with

$$\delta=D+\langle\Sigma^{cG}\rangle+\langle\Sigma^{cP}\rangle+\Pi,\qquad D=\langle\psi|\Sigma_x^c-\Delta v|\psi\rangle,$$
$$\Pi=\langle\psi|\Sigma_v-v_{xc}[n_v]|\psi\rangle-\langle\phi|\tilde\Sigma_v-v_{xc}[\tilde n_v]|\phi\rangle,$$

all at $E_{PP}$. Expanding $0=F(E_{PP})+F'(E_{PP})(E_{AE}-E_{PP})+\dots$ with $F'=1-\partial_E\langle\Sigma\rangle=1/Z$,

$$E_{AE}-E_{PP}=Z\,\big[D+\langle\Sigma^{cG}\rangle+\langle\Sigma^{cP}\rangle+\Pi\big]+O(\delta^2).\tag{11}$$

The neglected term is proportional to $\partial_E^2\langle\Sigma\rangle$, so (11) fails when a pole of (4) with appreciable weight lies near the level. In the exchange-only limit, $W=v$, the self-energy is static, $Z=1$, the correlation terms vanish and $E_{AE}-E_{PP}=D+\Pi_x$ holds without remainder, $\Pi_x$ being $\Pi$ with exchange self-energies. If the core does not overlap $\psi$, the pair densities $\psi\psi_c$ and the LDA $\Delta v$ vanish, and with them $D$ and $\Sigma^{cG}$, whereas $\Sigma^{cP}$ need not, because $W_vP_cW$ couples to the core through the long-range kernel.

A nonlinear core correction unscreens with $v_{xc}[n_c+\tilde n_v^0]$ and uses $v_{xc}[n_c+\tilde n_v]$ in the KS operator (in practice with a smoothed $n_c$). Adding $\tilde\Sigma_v-v_{xc}[\tilde n_v]$ then leaves $v_{xc}[n_c+\tilde n_v]-v_{xc}[\tilde n_v]$ at the actual density: the freezing is removed, but the core-valence term is still a local LDA potential, and in the reference configuration (11) is unchanged. Subtracting $v_{xc}[n_c+\tilde n_v]$ instead, with nothing added, changes $E_{PP}$ by $-\tilde Z\langle\phi|v_{xc}[n_c+\tilde n_v]-v_{xc}[\tilde n_v]|\phi\rangle$ to first order, with $1/\tilde Z=1-\partial_E\langle\phi|\tilde\Sigma_v|\phi\rangle$.

The example is Ga$^+$, a closed-shell ion with $4s^2$ occupied and a bound empty $4p$ level, in Slater-VWN LDA. Relativity, vertex corrections and self-consistency are left out, so the all-electron $G_0W_0$ level is a reference for the partition and not a prediction of measured energies. All values are in the numerical output. A radial calculation in even-tempered Gaussians gives KS levels $3d$ $-28.366$, $4s$ $-16.356$ and $4p$ $-9.323$ eV. With core [Ar]$3d^{10}$,

$$D(4s)=-3.481+4.222=0.740\ \text{eV},\qquad D(4p)=-1.985+2.378=0.393\ \text{eV},$$

where last digits reflect rounding of the terms. The LDA term binds more than the Fock exchange it replaces, by 21% of $|\langle\Sigma_x^c\rangle|$ for $4s$ and 20% for $4p$. The static contribution to the $4s$–$4p$ gap is $D(4p)-D(4s)=-0.347$ eV $=-5.57\times10^{-20}$ J. The $3d$ shell supplies $-1.404$ of the $-3.481$ eV and $-0.870$ of the $-1.985$ eV. Formula (7) was tested against exchange matrices from four-index integrals, with a largest deviation of $7\times10^{-9}$ eV.

Shrinking the core does not reduce $D$ monotonically. With core [Ar], $D(4s)=-2.077+1.270=-0.807$ eV and $D(4p)=-0.385$ eV; both have changed sign, $|D(4s)|$ has grown, and the gap term is $+0.422$ eV. With core [Ne] the values fall to $-0.168$ and $-0.063$ eV, with gap term $+0.106$ eV. The first change separates into two terms. Moving $3d$ into the valence removes from $\Sigma_x^c$ the additive shell term, $-1.404$ eV for $4s$, and from $\Delta v$ the increment $v_{xc}[n_{4s}+n_{3d}]-v_{xc}[n_{4s}]$, whose matrix element is $-4.222+1.270=-2.952$ eV. Concavity of $n^{1/3}$ makes this increment larger than the same shell would receive on top of the other shells, but it does not compare the increment with the Fock term; that it exceeds $1.404$ eV in magnitude, which fixes the direction of the change, is a numerical result. The change of $D$ is $-2.952+1.404=-1.548$ eV, in line with $-0.807-0.740$. For the $3d$ level itself, $D=-18.795+10.624=-8.171$ eV with core [Ar] and $-1.353$ eV with core [Ne], so most of $|D(3d)|$ disappears when $3s$ and $3p$ are kept in the valence together with $3d$; the correlation terms for this level were not computed.

The expansion (10) was tested along $\delta n=\lambda n_v^0$, for which $\delta n/n_v^0$ is uniform. The linear coefficient $\int\Delta v^0n_v^0=-8.4433$ eV, twice $\langle4s|\Delta v|4s\rangle$ as $n_v^0=2\psi_{4s}^2$ requires, agrees with the finite difference $-8.4434$ eV, and the quadratic coefficient $0.8550$ eV with $0.8551$ eV. Differentiating the quadratic term gives $\int n_v^0\,\delta(\Delta v)=2(0.855)\lambda$ eV, hence $\langle4s|\delta(\Delta v)|4s\rangle=0.855\lambda$ eV to first order in $\lambda$. Adding one spherical $4p$ electron with frozen orbitals shifts $\langle\Delta v\rangle$ by $+0.209$ eV for $4s$ and $+0.139$ eV for $4p$, which is 28% and 35% of the respective $D$. These numbers measure the response of $\Delta v$ to an added valence density at fixed orbitals. They are not the dependence on the choice of reference atom: in a self-consistent neutral atom the orbitals relax as well, which changes both $\Delta v$ and the orbitals over which it is averaged. The two wrong readings of the linearization give $\langle4s|f[n_v]n_c|4s\rangle=-51.1$ eV and $\langle v_{xc}[n_c]\rangle=-9.677$ eV against $\langle\Delta v\rangle=-4.222$ eV; the inequality $|\langle v_{xc}[n_c]\rangle|>|\langle\Delta v\rangle|$, derived above for exchange, was tested with correlation included.

The pseudo-atom uses $r_c=110.2$ pm and an even polynomial $p$ up to $r^8$. Four conditions make $p$ and three derivatives continuous, which leaves the freedom $c\,(1-r^2/r_c^2)^4$; the norm increases monotonically with $c$, so norm conservation has one solution. An independent finite-difference solution in $v^{\rm scr}_l$ returns $-16.356$ and $-9.323$ eV, and (9) was tested on the radial grid outside $r_c$. The exchange-level pseudization terms are

$$\Pi_x(4s)=(-10.980+7.743)-(-10.956+7.608)=0.111\ \text{eV},$$
$$\Pi_x(4p)=(-2.070+6.288)-(-2.119+6.221)=0.115\ \text{eV}.$$

The Fock levels computed directly from kinetic, ionic, Hartree and exchange expectation values are $-18.853$ (all-electron) and $-19.704$ eV (pseudo) for $4s$, a difference of $0.851$ eV $=0.740+0.111$ eV, and $-4.712$ and $-5.221$ eV for $4p$, against $D+\Pi_x=0.508$ eV. For this pseudopotential $\Pi_x$ contributes $0.005$ eV to the gap; it depends on $r_c$ and on the form of $p$. With the full core density as core correction, subtracting $v_{xc}[n_c+\tilde n_v]$ raises the exchange-level $4s$ by $3.171$ eV and $4p$ by $1.492$ eV, changing the gap by $-1.679$ eV. Adding the all-electron $\langle\Sigma_x^c\rangle$ afterwards gives $3.171-3.481=-0.310$ eV for $4s$, not the required $+0.851$ eV. Of the $1.16$ eV missing, $4.222-3.171=1.05$ eV is the difference between the all-electron and pseudo matrix elements of the core-valence potential; using the all-electron value gives $D=0.740$ eV, and the remaining $0.11$ eV is $\Pi_x$.

The correlation terms come from $G_0W_0$ with RPA poles in the uncontracted $s,p,d$ part of def2-TZVP plus two $f$ shells (exponents 250 and 1000 nm$^{-2}$), 107 functions, with the 66 empty states below 5000 eV. The valence-only run keeps all-electron orbitals, so $\Pi=0$ there; the correlation part of $\Pi$ was not computed. The basis reproduces $D$ to $0.001$ eV and $\varepsilon_{4p}$ to $0.04$ eV relative to the radial atom, but the correlation pieces are not converged in it, and the digits below belong to this basis. In an even-tempered radial basis with empty states up to $l=7$ and 50 keV, $\langle\Sigma^{cP}\rangle$ moves from $-0.660$ and $-0.271$ eV ($4s$, $4p$) to $-0.95$ and $-0.45$ eV, $\langle\Sigma^{cG}\rangle$ from $0.283$ and $0.192$ eV to $0.32$ and $0.21$ eV, $E_{AE}$ to $-20.50$ and $-6.07$ eV, the all-electron minus valence-only shifts from $0.33$ and $0.29$ eV to $0.10$ and $0.14$ eV, and the lowest poles down by $0.02$ to $0.05$ eV; $\langle\Sigma^{cP}\rangle$ still changes by $0.02$ to $0.03$ eV between $l=5$ and $l=7$. The pole sums (4) were tested against (5), and the pole form of $W-W_v$ against a direct solution of $W=W_v+W_vP_cW$. The lowest pole drops from $10.019$ to $9.612$ eV when core transitions are included; it cannot rise, since the valence problem is a principal submatrix of $M$. The valence-only levels are $-16.360-3.233-0.867=-20.460$ eV and $-9.283+4.186-0.881=-5.979$ eV. Formula (11) gives

$$4s:\ 0.918\,(0.740+0.283-0.660)=0.334\ \text{eV},\qquad 4p:\ 0.930\,(0.394+0.192-0.271)=0.293\ \text{eV},$$

against $0.334$ and $0.292$ eV from solving both quasiparticle equations ($E_{AE}=-20.126$ and $-5.687$ eV). The bound (6) was tested shell by shell. The ratios $\langle\Sigma^{cG}\rangle/|\langle\Sigma_x^c\rangle|$ for $4s$ are $0.021$, $0.172$, $0.083$, $0.072$ for $2p,3s,3p,3d$, and for $4p$ they are $0.036$, $0.075$, $0.141$, $0.099$. They lie well below one half and are not ordered by depth: $3s$, at $-151$ eV, has the largest ratio for $4s$, and $3p$ the largest for $4p$. In the larger basis the ratios change by up to $0.02$ and the largest ones stay with the same shells; the $1s$ and $2s$ ratios are below $0.05$. Which modes $\Omega_s$ produce this ordering is not analyzed here.

In the gap the pieces nearly cancel. The differences $4p$ minus $4s$ are $-0.346$ eV from $D$, $0.192-0.283=-0.091$ eV from $\Sigma^{cG}$ and $-0.271+0.660=+0.389$ eV from $\Sigma^{cP}$, in sum $-0.048$ eV before the factors $Z$. The solved gaps are $14.44$ eV (all-electron) and $14.48$ eV (valence only), a difference of $-0.041$ eV $=-6.6\times10^{-21}$ J, or 0.3% of the all-electron gap. The sign of this remainder is not converged: in the even-tempered basis it is $-0.010$, $+0.009$, $+0.028$ and $+0.038$ eV for empty states up to $l=3,4,5,7$, so only its smallness, a few hundredths of an eV, is established. Correcting the valence-only result by $D$ alone would move the gap by about $0.930(0.394)-0.918(0.740)=-0.31$ eV and leave it farther from the all-electron value than no correction. Nothing in (11) enforces this cancellation: $D$ changes sign with the choice of core, while $\langle\Sigma^{cP}\rangle$ stays negative for both levels with all three cores of this ion. In the $l\le7$ basis the gap difference is $+0.37$ eV with core [Ar] and $+0.10$ eV with core [Ne], close to the $D$ term alone, so the small net value belongs to this ion and the core [Ar]$3d^{10}$.

## Numbers as computed

```
Slater formula vs exchange matrix, max dev = 7.4e-09 eV
-- radial LDA Ga+ --
KS levels 3s -150.985, 3p -105.899, 3d -28.366, 4s -16.356, 4p -9.323 eV
core [Ar]3d10 4s: Sx_c -3.481, dv -4.222, D 0.740 eV
core [Ar]3d10 4p: Sx_c -1.985, dv -2.378, D 0.393 eV
core [Ar]3d10: D(4p)-D(4s) = -0.347 eV
core [Ar] 3d: Sx_c -18.795, dv -10.624, D -8.171 eV
core [Ar] 4s: Sx_c -2.077, dv -1.270, D -0.807 eV
core [Ar] 4p: Sx_c -1.115, dv -0.731, D -0.385 eV
core [Ar]: D(4p)-D(4s) = 0.422 eV
core [Ne] 3d: Sx_c -5.114, dv -3.761, D -1.353 eV
core [Ne] 4s: Sx_c -0.686, dv -0.518, D -0.168 eV
core [Ne] 4p: Sx_c -0.360, dv -0.298, D -0.063 eV
core [Ne]: D(4p)-D(4s) = 0.106 eV
Sx_c(4s) by shell: 1s -0.156, 2s -0.232, 2p -0.297, 3s -0.587, 3p -0.803, 3d -1.404 eV
Sx_c(4p) by shell: 1s -0.063, 2s -0.046, 2p -0.251, 3s -0.152, 3p -0.603, 3d -0.870 eV
E_cv along nv(1+lam): linear -8.4433 (fd -8.4434) eV
  quadratic 0.8550 (fd 0.8551) eV
<4s|f[nv] nc|4s> = -51.1 eV
4s: <vxc[nc]> -9.677 eV, drift of <dv> on adding a 4p electron 0.209 eV
4p: <vxc[nc]> -6.297 eV, drift of <dv> on adding a 4p electron 0.139 eV
-- pseudo-atom, core [Ar]3d10, r_c = 110.2 pm --
4s: pseudo level (finite differences) -16.356 eV
4s: AE Sx_v -10.980, vxc[nv] -7.743; PP -10.956, -7.608; Pi 0.111 eV
4s: Fock level AE -18.853, PP -19.704, D+Pi 0.851 eV
4s: <phi|vxc[nc+nps]-vxc[nps]|phi> = -3.171 eV
4p: pseudo level (finite differences) -9.323 eV
4p: AE Sx_v -2.070, vxc[nv] -6.288; PP -2.119, -6.221; Pi 0.115 eV
4p: Fock level AE -4.712, PP -5.221, D+Pi 0.508 eV
4p: <phi|vxc[nc+nps]-vxc[nps]|phi> = -1.492 eV
-- G0W0: 107 AOs, 66 empty states below 5000 eV --
added f exponents 250, 1000 nm^-2
lowest RPA pole: all-electron 9.612, valence only 10.019 eV
4s: eps -16.360, Sx_v-vxc[nv] -3.233, Sc_v -0.867 eV
4s: Sx_c -3.463, dv -4.203, D 0.740 eV
4s: S_cG 0.283, S_cP -0.660 eV, Z 0.918
4s: S_cG/|Sx_c| by shell 2p 0.021, 3s 0.172, 3p 0.083, 3d 0.072
4s: E_AE -20.126, E_val -20.460, diff 0.334, formula 0.334 eV
4p: eps -9.283, Sx_v-vxc[nv] 4.186, Sc_v -0.881 eV
4p: Sx_c -1.982, dv -2.376, D 0.394 eV
4p: S_cG 0.192, S_cP -0.271 eV, Z 0.930
4p: S_cG/|Sx_c| by shell 2p 0.036, 3s 0.075, 3p 0.141, 3d 0.099
4p: E_AE -5.687, E_val -5.979, diff 0.292, formula 0.293 eV
QP 4s-4p gap: AE 14.440, valence only 14.481, diff -0.041 eV
Pi(4p)-Pi(4s) = 0.005 eV
main: D(4p)-D(4s) = -0.347 eV = -5.567e-20 J
main: gap diff = -0.041 eV = -6.637e-21 J
```
